**Drude inertia and the plasma resonance of an undepleted GaAs layer**

The program studies Z = 1/[iωC + 1/(R + iωL)], where R is the layer resistance, L its kinetic inductance and C its geometric capacitance. In atomic units the lossless resonance is ω_p² = 4πn/(mε_r), with electron density n, mass ratio m and relative permittivity ε_r. For 10¹⁷ cm⁻³, 0.067 and 12.9 the output gives 0.01263 eV, or 3.05 THz. The program asserts the Drude response against a collision average, the damped ringing against explicit forces between charged sheets, and the impedance against time integration of a driven layer. It also asserts the peak of Re Z, the zero of Im Z, the area rule ∫₀^∞ Re Z dω = π/(2C) and the lossless series resonance with a depletion layer. With a rough mobility of 4500 cm²/Vs, Re Z peaks at 2.98 THz and Im Z vanishes at 2.91 THz. Estimates of neglected effects show frequency shifts of −3.9% from nonparabolicity with the band-edge mass held at 0.067, −1.3% from lattice coupling and +1.1% for a half-wave pressure mode. At 300 K the band-edge mass is nearer 0.063, which offsets most of the first shift.

## Program and output

```python
"""
Result under test: a uniform undepleted semiconductor layer with Drude inertia
has Z = 1/(i w C + 1/(R + i w L)), and 1/sqrt(L C) is the screened plasma
frequency, wp^2 = 4 pi n/(m eps_r) in atomic units.
n: electron density; m: mass ratio; eps_r: relative lattice permittivity;
tau: relaxation time; w: angular frequency; Q = wp tau.
R, L, C: layer resistance, kinetic inductance and geometric capacitance.
Time factor exp(+i w t). SI is used unless a name says otherwise, except that
time integrations use ps, sheet positions nm, and band averages eV and nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Example inputs; mobility and geometry are rough values for a varactor layer.
density_cm3 = 1e17
mass = 0.067
eps_r = 12.9
mobility_cm2 = 4500.0
thickness_nm = 500.0
area_um2 = 10.0
temperature = 300.0

n = density_cm3 * 1e6
m = mass * sc.m_e
eps = eps_r * sc.epsilon_0
d = thickness_nm * 1e-9
area = area_um2 * 1e-12
tau = mobility_cm2 * 1e-4 * m / sc.e
sigma0 = n * sc.e**2 * tau / m
R = d / (sigma0 * area)
L = R * tau
C = eps * area / d

# Atomic-unit formula evaluated with eV and nm.
coulomb_ev_nm = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
kinetic_ev_nm2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
density_nm3 = density_cm3 * 1e-21
plasma_ev = np.sqrt(4 * np.pi * density_nm3 * coulomb_ev_nm
                    * kinetic_ev_nm2 / (mass * eps_r))
wp = plasma_ev * sc.e / sc.hbar
fp = wp / (2 * np.pi)
Q = wp * tau


def impedance(w, resistance=R, inductance=L, capacitance=C):
    return 1 / (1j * w * capacitance
                + 1 / (resistance + 1j * w * inductance))


assert abs(fp / 1e12 - 3.05) < 0.01
assert abs(1 / np.sqrt(L * C) / wp - 1) < 1e-8

# Collision average: velocity gained since the last collision.
for w in (0.4 * wp, wp, 1.7 * wp):
    a = w * tau
    real = quad(lambda s: np.exp(-s) * np.sin(a * s) / a, 0, 50,
                epsabs=1e-11, limit=300)[0]
    imag = quad(lambda s: -np.exp(-s) * (1 - np.cos(a * s)) / a, 0, 50,
                epsabs=1e-11, limit=300)[0]
    assert abs(real + 1j * imag - 1 / (1 + 1j * a)) < 1e-8

# Explicit electron sheets in a fixed positive slab, with no outer current.
sheet_count = 20
rest_nm = (np.arange(sheet_count) + 0.5) * thickness_nm / sheet_count
tau_ps = tau * 1e12


def sheet_motion(t, state):
    shift = state[:sheet_count]
    velocity = state[sheet_count:]
    position = rest_nm + shift
    order_sum = np.sign(position[:, None] - position[None, :]).sum(axis=1)
    background = n * (2 * position - thickness_nm) * 1e-9
    electrons = n * d / sheet_count * order_sum
    field = sc.e * (background - electrons) / (2 * eps)
    acceleration = -sc.e * field / m * 1e-15 - velocity / tau_ps
    return np.concatenate((velocity, acceleration))


def mean_shift(t, state):
    return state[:sheet_count].mean()


initial = np.concatenate((np.full(sheet_count, 5.0), np.zeros(sheet_count)))
ring = solve_ivp(sheet_motion, (0, 1.2), initial, method="DOP853",
                 events=mean_shift, rtol=1e-9, atol=1e-10, max_step=0.01)
assert ring.success and len(ring.t_events[0]) >= 4
crossings = ring.t_events[0][:4]
ring_w = 3 * np.pi / (crossings[3] - crossings[0]) * 1e12
cross_v = ring.y_events[0][:4, sheet_count:].mean(axis=1)
ring_decay = np.log(abs(cross_v[0] / cross_v[3])) / (
    (crossings[3] - crossings[0]) * 1e-12)
assert abs(ring_w / np.sqrt(wp**2 - 1 / (4 * tau**2)) - 1) < 1e-5
assert abs(ring_decay * 2 * tau - 1) < 1e-5

# Driven layer in time: field and conduction current are separate variables.
drive = 1e4
for frequency in (1e12, fp, 5e12):
    w = 2 * np.pi * frequency
    start = 60 * tau_ps
    period = 1e12 / frequency
    times = start + np.arange(400) * period / 400

    def driven(t, state):
        field, current = state
        total = drive * np.cos(w * t * 1e-12)
        return [(total - current) / eps * 1e-12,
                (n * sc.e**2 / m * field - current / tau) * 1e-12]

    run = solve_ivp(driven, (0, start + period), [0, 0], method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-9)
    assert run.success
    phasor = 2 * np.mean(run.y[0] * np.exp(-1j * w * times * 1e-12))
    measured = phasor * d / (drive * area)
    assert abs(measured / impedance(w) - 1) < 1e-5

# Peak, reactance zero and area of the resistance spectrum.
peak = minimize_scalar(lambda x: -impedance(x * wp).real / R,
                       bounds=(0.5, 1.3), method="bounded",
                       options={"xatol": 1e-10})
assert abs(peak.x - np.sqrt(1 - 1 / (2 * Q**2))) < 1e-6
peak_formula = R * Q**2 / (1 - 1 / (4 * Q**2))
assert abs(-peak.fun * R / peak_formula - 1) < 1e-8
zero_x = brentq(lambda x: impedance(x * wp).imag, 0.5, 1.3)
assert abs(zero_x - np.sqrt(1 - 1 / Q**2)) < 1e-9
x_grid = np.linspace(0.001, 3, 5000)
closed_real = R / ((1 - x_grid**2)**2 + x_grid**2 / Q**2)
assert np.allclose(impedance(x_grid * wp).real, closed_real, rtol=1e-9)


def spectrum_area(resistance, inductance):
    def integrand(x):
        return impedance(x * wp, resistance, inductance).real * wp
    return (quad(integrand, 0, 3, limit=300)[0]
            + quad(integrand, 3, np.inf, limit=300)[0])


area_inertia = spectrum_area(R, L)
area_no_inertia = spectrum_area(R, 0.0)
assert abs(area_inertia * 2 * C / np.pi - 1) < 1e-6
assert abs(area_no_inertia * 2 * C / np.pi - 1) < 1e-6
assert abs(spectrum_area(2 * R, L) * 2 * C / np.pi - 1) < 1e-6
assert np.all(np.diff(impedance(x_grid * wp, R, 0.0).real) < 0)
for trial_q, has_peak in ((0.6, False), (0.8, True)):
    trial = impedance(x_grid * wp, wp * L / trial_q).real
    assert bool(np.any(np.diff(trial) > 0)) == has_peak
for trial_q, has_zero in ((0.9, False), (1.1, True)):
    trial = impedance(x_grid * wp, wp * L / trial_q).imag
    assert bool(np.any(trial > 0)) == has_zero

# Thermal averages in a parabolic or two-band nonparabolic conduction band.
thermal_ev = sc.k * temperature / sc.e
gap_ev = 1.42  # rough room-temperature gap
nonparabolicity = (1 - mass)**2 / gap_ev
k_nm = np.linspace(0, 1.5, 6001)


def band_averages(alpha):
    gamma = kinetic_ev_nm2 * k_nm**2 / (2 * mass)
    energy = 2 * gamma / (1 + np.sqrt(1 + 4 * alpha * gamma))
    slope = kinetic_ev_nm2 * k_nm / (mass * (1 + 2 * alpha * energy))

    def count(mu):
        occupation = expit(-(energy - mu) / thermal_ev)
        return simpson(k_nm**2 * occupation, x=k_nm) / np.pi**2

    mu = brentq(lambda value: count(value) - density_nm3, -0.5, 0.3)
    f = expit(-(energy - mu) / thermal_ev)
    response = simpson(k_nm**2 * slope**2 * f * (1 - f) / thermal_ev,
                       x=k_nm) / (3 * np.pi**2)
    optical_mass = density_nm3 * kinetic_ev_nm2 / response
    pressure_ev = (simpson(k_nm**2 * slope**2 * f, x=k_nm)
                   / (3 * np.pi**2 * density_nm3)
                   * mass / kinetic_ev_nm2)
    return mu, optical_mass, pressure_ev


mu_ev, parabolic_mass, pressure_ev = band_averages(0.0)
_, optical_mass, _ = band_averages(nonparabolicity)
assert abs(parabolic_mass / mass - 1) < 1e-5
mass_shift = 100 * (np.sqrt(mass / optical_mass) - 1)

# Lower plasmon-phonon mode, using rough lattice values.
eps_high = 10.9
transverse_thz = 8.0


def coupled_mode(f_thz):
    lattice = eps_high + (eps_r - eps_high) / (
        1 - (f_thz / transverse_thz)**2)
    return lattice - eps_r * (fp / 1e12 / f_thz)**2


coupled_thz = brentq(coupled_mode, 1.0, 7.0)
phonon_shift = 100 * (coupled_thz * 1e12 / fp - 1)

# Pressure shift of a half-wave mode, checked by a velocity average.
speed_x = np.sqrt(pressure_ev * sc.e / m)
wave_k = np.pi / d
pressure_w = np.sqrt(wp**2 + 3 * speed_x**2 * wave_k**2)


def kinetic_mode(ratio):
    b = wave_k * speed_x / wp
    average = quad(lambda u: np.exp(-u*u/2) / np.sqrt(2*np.pi)
                   / (ratio - b*u)**2, -8, 8, epsabs=1e-11)[0]
    return 1 - average


kinetic_ratio = brentq(kinetic_mode, 1.0001, 1.1)
assert abs(kinetic_ratio - pressure_w / wp) < 5e-4
pressure_shift = 100 * (pressure_w / wp - 1)
debye_nm = np.sqrt(eps * sc.k * temperature / (n * sc.e**2)) * 1e9
free_path_nm = np.sqrt(3) * speed_x * tau * 1e9

# Series depletion layer with a rough built-in potential.
built_in = 0.8
width = np.sqrt(2 * eps * built_in / (sc.e * n))
barrier = quad(lambda x: sc.e * n * x / eps, 0, width)[0]
assert abs(barrier / built_in - 1) < 1e-9
C_dep = eps * area / width


def lossless_stack(x):
    w = x * wp
    return -1 / (w * C_dep) + w * L / (1 - w**2 * L * C)


series_x = brentq(lossless_stack, 0.05, 0.95)
assert abs(series_x - np.sqrt(width / (width + d))) < 1e-8
damped_series_x = brentq(
    lambda x: impedance(x * wp).imag - 1 / (x * wp * C_dep), 0.16, 0.82)


def penetration_um(frequency):
    w = 2 * np.pi * frequency
    dielectric = eps_r * (1 - wp**2 / (w * (w - 1j / tau)))
    return 1e6 / abs((w / sc.c * np.sqrt(dielectric)).imag)


# Small-signal drive and rough trap parameters.
ac_voltage = 0.01
ac_field = ac_voltage / d
ac_speed = mobility_cm2 * 1e-4 * ac_field / abs(1 + 1j * Q)
trap_density_cm3 = 1e15
trap_section_cm2 = 1e-14
mean_speed = np.sqrt(8 * sc.k * temperature / (np.pi * m))
capture_ns = 1e9 / (trap_density_cm3 * trap_section_cm2
                    * mean_speed * 100)
assert capture_ns * 1e-9 * wp > 100


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("electron density", density_cm3, "cm^-3")
show("density for eV-nm formula", density_nm3, "nm^-3")
show("mass ratio", mass)
show("relative permittivity", eps_r)
show("rough mobility", mobility_cm2, "cm2/Vs")
show("undepleted thickness", thickness_nm, "nm")
show("area", area_um2, "um2")
show("temperature", temperature, "K")
show("e^2 in atomic-unit formula", coulomb_ev_nm, "eV nm")
show("hbar^2/m_e", kinetic_ev_nm2, "eV nm2")
show("plasma energy", plasma_ev, "eV")
show("plasma frequency", fp / 1e12, "THz")
show("relaxation time", tau_ps, "ps")
show("Q = wp tau", Q)
show("R", R, "ohm")
show("L", L * 1e12, "pH")
show("C", C * 1e15, "fF")
show("sheet ringing frequency", ring_w / (2e12 * np.pi), "THz")
show("sheet amplitude decay rate", ring_decay / 1e12, "1/ps")
show("peak of Re Z at", peak.x * fp / 1e12, "THz")
show("peak Re Z", -peak.fun * R, "ohm")
show("zero of Im Z at", zero_x * fp / 1e12, "THz")
show("area of Re Z / (pi/2C)", area_inertia * 2 * C / np.pi, "", 7)
print("f (THz) | Re Z | Im Z | Re Z without inertia (ohm)")
for frequency in (0.5e12, 1e12, 2e12, fp, 5e12):
    w = 2 * np.pi * frequency
    z = impedance(w)
    z_rc = impedance(w, R, 0.0)
    print(f"{frequency/1e12:.3f} | {z.real:.3f} | "
          f"{z.imag:.3f} | {z_rc.real:.3f}")
show("chemical potential from band edge", mu_ev, "eV", 4)
show("parabolic Fermi-average mass", parabolic_mass)
show("rough gap for two-band estimate", gap_ev, "eV")
show("nonparabolic response mass", optical_mass, "", 4)
show("nonparabolic frequency shift", mass_shift, "%", 3)
show("rough high-frequency permittivity", eps_high)
show("rough transverse phonon frequency", transverse_thz, "THz")
show("phonon-coupling frequency shift", phonon_shift, "%", 3)
show("half-wave pressure frequency shift", pressure_shift, "%", 3)
show("Debye length", debye_nm, "nm", 3)
show("rms-speed mean free path", free_path_nm, "nm", 3)
show("contact radius", np.sqrt(area / np.pi) * 1e6, "um", 3)
show("field penetration at 1 THz", penetration_um(1e12), "um", 3)
show("field penetration at plasma freq.", penetration_um(fp), "um", 3)
show("ac voltage amplitude", ac_voltage, "V")
show("ac field amplitude", ac_field / 1e8, "MV/cm", 3)
show("ac speed / thermal x speed", ac_speed / speed_x, "", 3)
show("rough trap density", trap_density_cm3, "cm^-3")
show("rough capture cross section", trap_section_cm2, "cm2")
show("trap capture time", capture_ns, "ns", 3)
show("rough built-in potential", built_in, "V")
show("depletion width", width * 1e9, "nm", 4)
show("lossless series resonance", series_x * fp / 1e12, "THz", 4)
show("damped series reactance zero", damped_series_x*fp/1e12, "THz", 4)
print("tests ok")
```

Printed output:

```
electron density: 1e+17 cm^-3
density for eV-nm formula: 0.0001 nm^-3
mass ratio: 0.067
relative permittivity: 12.9
rough mobility: 4500 cm2/Vs
undepleted thickness: 500 nm
area: 10 um2
temperature: 300 K
e^2 in atomic-unit formula: 1.44 eV nm
hbar^2/m_e: 0.0762 eV nm2
plasma energy: 0.012631 eV
plasma frequency: 3.0541 THz
relaxation time: 0.17142 ps
Q = wp tau: 3.2895
R: 6.935 ohm
L: 1.1888 pH
C: 2.2844 fF
sheet ringing frequency: 3.0186 THz
sheet amplitude decay rate: 2.9168 1/ps
peak of Re Z at: 2.9827 THz
peak Re Z: 76.816 ohm
zero of Im Z at: 2.9095 THz
area of Re Z / (pi/2C): 1
f (THz) | Re Z | Im Z | Re Z without inertia (ohm)
0.500 | 7.303 | 3.464 | 6.918
1.000 | 8.594 | 7.408 | 6.867
2.000 | 18.956 | 19.549 | 6.671
3.054 | 75.041 | -22.812 | 6.348
5.000 | 2.258 | -21.558 | 5.558
chemical potential from band edge: -0.03593 eV
parabolic Fermi-average mass: 0.067
rough gap for two-band estimate: 1.42 eV
nonparabolic response mass: 0.07248
nonparabolic frequency shift: -3.85 %
rough high-frequency permittivity: 10.9
rough transverse phonon frequency: 8 THz
phonon-coupling frequency shift: -1.26 %
half-wave pressure frequency shift: 1.13 %
Debye length: 13.6 nm
rms-speed mean free path: 78.9 nm
contact radius: 1.78 um
field penetration at 1 THz: 5.9 um
field penetration at plasma freq.: 13.5 um
ac voltage amplitude: 0.01 V
ac field amplitude: 0.0002 MV/cm
ac speed / thermal x speed: 0.00985
rough trap density: 1e+15 cm^-3
rough capture cross section: 1e-14 cm2
trap capture time: 2.41 ns
rough built-in potential: 0.8 V
depletion width: 106.8 nm
lossless series resonance: 1.281 THz
damped series reactance zero: 1.362 THz
tests ok
```
